# Higher modes in the relaxation of a half-hot, half-cold periodic cell: a program that tests the result

```python
"""
Result under test: a periodic cell, half hot and half cold, obeys the heat
equation with constant diffusivity. In the half-cell temperature difference D,
the n=3 mode relative to the fundamental is r = exp(-8 t/tau)/9, so it reaches
one percent at t/tau = ln(100/9)/8.
Symbols: L cell length, alpha diffusivity, tau = L^2/(4 pi^2 alpha),
theta = t/tau, b_n coefficient of sin(2 pi n x/L) in the temperature profile.
Units: nm, ps, K. The silver inputs are rough model parameters.
"""
import numpy as np
from scipy.constants import k as k_B
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import erf

# Rough inputs for the lattice of silver in a classical simulation
lattice_nm = 0.41
cells_long, cells_side = 250, 10
kappa_lattice = 5.0       # W/(m K)
kappa_total = 430.0       # W/(m K), electrons included
speed = 2.0               # nm/ps
T_hot, T_cold = 350.0, 250.0

T_mean = (T_hot + T_cold) / 2
D0 = T_hot - T_cold
L = cells_long * lattice_nm
heat_capacity = 3 * k_B * 4 / (lattice_nm * 1e-9)**3   # J/(m^3 K)
alpha = kappa_lattice / heat_capacity * 1e6            # nm^2/ps
tau = L**2 / (4 * np.pi**2 * alpha)
wave = 2 * np.pi / L

# Derived formulas
def share(theta):
    return np.exp(-8 * theta) / 9

theta_cross = np.log(100 / 9) / 8
r_slope = 0.01 / 7.99
theta_slope = np.log(1 / (9 * r_slope)) / 8

def series_difference(theta):
    n = np.arange(1, 200, 2)
    return 8 / np.pi**2 * np.sum(np.exp(-n**2 * theta) / n**2)

# Independent solution: image sum of error functions, no Fourier modes
nodes, weights = np.polynomial.legendre.leggauss(80)
x_first = (nodes + 1) * L / 4
x_all = np.concatenate([x_first, x_first + L / 2])
w_all = np.concatenate([weights, weights]) * L / 4

def image_profile(x, theta):
    """Temperature minus its mean, divided by D0."""
    width = np.sqrt(4 * alpha * theta * tau)
    m = np.arange(-20, 21)
    signs = np.where(m % 2 == 0, 1.0, -1.0)
    return 0.5 * erf((x[:, None] - m * L / 2) / width) @ signs

def half_difference(values):
    side = np.where(x_all < L / 2, 1.0, -1.0)
    return np.sum(w_all * side * values) / (L / 2)

def sine_coefficient(values, n):
    return 2 / L * np.sum(w_all * values * np.sin(n * wave * x_all))

def image_difference(theta):
    return half_difference(image_profile(x_all, theta))

def image_share(theta):
    u = image_profile(x_all, theta)
    parts = [half_difference(sine_coefficient(u, n) * np.sin(n * wave * x_all))
             for n in (1, 3)]
    return parts[1] / parts[0]

def image_rate(theta, step=1e-4):
    """Local decay rate of D multiplied by tau."""
    upper = np.log(image_difference(theta + step))
    lower = np.log(image_difference(theta - step))
    return -(upper - lower) / (2 * step)

for theta in (0.05, 0.1, 0.3, 1.0):
    assert abs(image_difference(theta) - series_difference(theta)) < 1e-9
    assert abs(image_share(theta) - share(theta)) < 1e-9
    assert abs(sine_coefficient(image_profile(x_all, theta), 2)) < 1e-10

theta_image = brentq(lambda s: image_share(s) - 0.01, 0.1, 0.6)
assert abs(theta_image - theta_cross) < 1e-7
assert image_share(0.300) > 0.01 > image_share(0.302)

# Averaging identity on a profile without any symmetry
odd_profile = np.exp(np.sin(wave * x_all + 0.7)) + 0.4 * np.sin(2 * wave * x_all)
identity = 4 / np.pi * sum(sine_coefficient(odd_profile, n) / n
                           for n in range(1, 30, 2))
assert abs(half_difference(odd_profile) - identity) < 1e-9
assert abs(half_difference(np.sin(2 * wave * x_all))) < 1e-12

# Local decay rate: the two-mode formula omits n=5 and above (below 0.001)
rate_formula = (1 + 9 * 0.01) / (1 + 0.01)
rate_image = image_rate(theta_cross)
assert abs(rate_formula - rate_image) < 1e-3
theta_rate_image = brentq(lambda s: image_rate(s) - 1.01, 0.3, 1.0)
assert abs(theta_rate_image - theta_slope) < 1e-4

# Neglected effect: conductivity proportional to 1/T
def finite_volume_crossing(count, inverse_T):
    h = L / count
    x = (np.arange(count) + 0.5) * h
    eye = np.eye(count)
    lap = (np.roll(eye, 1, 0) + np.roll(eye, -1, 0) - 2 * eye) * alpha / h**2
    if inverse_T:
        def rhs(t, T):
            return T_mean * (lap @ np.log(T))
        def jac(t, T):
            return T_mean * lap / T[None, :]
    else:
        def rhs(t, T):
            return lap @ T
        def jac(t, T):
            return lap
    start = np.where(x < L / 2, T_hot, T_cold)
    run = solve_ivp(rhs, (0, 2 * tau), start, method="BDF", jac=jac,
                    rtol=1e-7, atol=1e-7, dense_output=True)
    assert run.success
    def ratio(theta):
        T = run.sol(theta * tau)
        return (T @ np.sin(3 * wave * x)) / (3 * (T @ np.sin(wave * x)))
    crossing = brentq(lambda s: ratio(s) - 0.01, 0.15, 0.5)
    later = [abs(ratio(s)) for s in np.linspace(1.02 * crossing, 1.99, 60)]
    assert max(later) < 0.01
    return crossing

theta_linear_mesh = finite_volume_crossing(200, False)
theta_inverse_T = finite_volume_crossing(200, True)
theta_inverse_T_coarse = finite_volume_crossing(100, True)
mesh_shift = theta_inverse_T - theta_inverse_T_coarse
assert abs(theta_linear_mesh - theta_cross) < 5e-4   # second-order mesh error
assert abs(mesh_shift) < 1.5e-3                    # coarse mesh error is larger

# Neglected effect: finite mean free path, grey isotropic Boltzmann equation
mu, mu_weights = np.polynomial.legendre.leggauss(32)
mu_weights = mu_weights / 2

def boltzmann_crossing(v):
    relaxation = 3 * alpha / v**2
    def energy(n, time):
        matrix = (np.diag(-1j * n * wave * v * mu)
                  - (np.eye(32) - np.outer(np.ones(32), mu_weights)) / relaxation)
        return (mu_weights @ expm(matrix * time) @ np.ones(32)).real
    def excess(theta):
        return energy(3, theta * tau) / (9 * energy(1, theta * tau)) - 0.01
    return brentq(excess, 0.2, 0.5)

free_path = 3 * alpha / speed
relaxation_time = free_path / speed
theta_boltzmann = boltzmann_crossing(speed)
theta_diffusive_limit = boltzmann_crossing(20 * speed)
assert abs(theta_diffusive_limit - theta_cross) < 1e-4

# Neglected effect: thermal noise of the kinetic temperature difference
def noise(atoms_half):
    return T_mean * np.sqrt(4 / (3 * atoms_half))

rng = np.random.default_rng(7)
sample_atoms = 200
halves = [T_mean * np.mean(rng.standard_normal((5000, 3 * sample_atoms))**2, axis=1)
          for _ in range(2)]
sampled_noise = np.std(halves[0] - halves[1])
assert abs(sampled_noise / noise(sample_atoms) - 1) < 0.04   # sampling error 1%

atoms = 4 * cells_long * cells_side**2
fundamental = D0 * 8 / np.pi**2 * np.exp(-theta_cross)
third = fundamental * share(theta_cross)
fifth_share = np.exp(-24 * theta_cross) / 25

print("GENERAL RESULT")
print(f"n=3 share at time zero: {100*share(0):.2f} %")
print(f"crossing t/tau, formula: {theta_cross:.5f}")
print(f"crossing t/tau, image solution: {theta_image:.5f}")
print(f"n=3 share at t/tau = 0.300: {100*share(0.3):.3f} %")
print(f"n=5 share at crossing: {100*fifth_share:.4f} %")
print(f"D/D0 at crossing, series: {series_difference(theta_cross):.5f}")
print(f"D/D0 at crossing, images: {image_difference(theta_cross):.5f}")
print(f"local rate times tau at crossing, two modes: {rate_formula:.4f}")
print(f"local rate times tau at crossing, images: {rate_image:.4f}")
print(f"n=3 share for 1% rate error: {100*r_slope:.4f} %")
print(f"t/tau for 1% rate error, two modes: {theta_slope:.4f}")
print(f"t/tau for 1% rate error, images: {theta_rate_image:.4f}")
print("EXAMPLE: SILVER LATTICE, ROUGH INPUTS")
print(f"lattice constant: {lattice_nm:.2f} nm")
print(f"cubic cells: {cells_long} x {cells_side} x {cells_side}")
print(f"number of atoms: {atoms}")
print(f"cell length L: {L:.1f} nm")
print(f"hot and cold temperatures: {T_hot:.0f} and {T_cold:.0f} K")
print(f"lattice conductivity: {kappa_lattice:.1f} W/(m K)")
print(f"classical heat capacity: {heat_capacity:.3e} J/(m^3 K)")
print(f"diffusivity: {alpha:.3f} nm^2/ps")
print(f"fundamental decay time tau: {tau:.1f} ps")
print(f"crossing time: {theta_cross*tau:.1f} ps")
print(f"time for 1% rate error: {theta_slope*tau:.1f} ps")
print(f"fundamental part of D at crossing: {fundamental:.2f} K")
print(f"n=3 part of D at crossing: {third:.3f} K")
print("NEGLECTED EFFECTS (t/tau uses the constant-diffusivity tau)")
print(f"crossing t/tau, conductivity as 1/T: {theta_inverse_T:.4f}")
print(f"same mesh, constant conductivity: {theta_linear_mesh:.4f}")
print(f"shift from 100 to 200 mesh cells: {mesh_shift:.5f}")
print(f"change of crossing, 1/T: {100*(theta_inverse_T/theta_linear_mesh-1):.2f} %")
print(f"phonon speed: {speed:.1f} nm/ps")
print(f"phonon mean free path: {free_path:.2f} nm")
print(f"phonon relaxation time: {relaxation_time:.2f} ps")
print(f"crossing t/tau, grey Boltzmann: {theta_boltzmann:.4f}")
print(f"change of crossing, Boltzmann: {100*(theta_boltzmann/theta_cross-1):.2f} %")
print(f"Boltzmann crossing, path 20 times shorter: {theta_diffusive_limit:.5f}")
print(f"snapshot noise of D: {noise(atoms/2):.2f} K")
print(f"noise over n=3 part at crossing: {noise(atoms/2)/third:.2f}")
print(f"noise test, 200 atoms per half, formula: {noise(sample_atoms):.2f} K")
print(f"noise test, 200 atoms per half, sampled: {sampled_noise:.2f} K")
print(f"rough total conductivity: {kappa_total:.0f} W/(m K)")
print(f"total over lattice conductivity: {kappa_total/kappa_lattice:.0f}")
print("success")
```

Output:

```
GENERAL RESULT
n=3 share at time zero: 11.11 %
crossing t/tau, formula: 0.30099
crossing t/tau, image solution: 0.30099
n=3 share at t/tau = 0.300: 1.008 %
n=5 share at crossing: 0.0029 %
D/D0 at crossing, series: 0.60590
D/D0 at crossing, images: 0.60590
local rate times tau at crossing, two modes: 1.0792
local rate times tau at crossing, images: 1.0799
n=3 share for 1% rate error: 0.1252 %
t/tau for 1% rate error, two modes: 0.5608
t/tau for 1% rate error, images: 0.5608
EXAMPLE: SILVER LATTICE, ROUGH INPUTS
lattice constant: 0.41 nm
cubic cells: 250 x 10 x 10
number of atoms: 100000
cell length L: 102.5 nm
hot and cold temperatures: 350 and 250 K
lattice conductivity: 5.0 W/(m K)
classical heat capacity: 2.404e+06 J/(m^3 K)
diffusivity: 2.080 nm^2/ps
fundamental decay time tau: 127.9 ps
crossing time: 38.5 ps
time for 1% rate error: 71.7 ps
fundamental part of D at crossing: 59.99 K
n=3 part of D at crossing: 0.600 K
NEGLECTED EFFECTS (t/tau uses the constant-diffusivity tau)
crossing t/tau, conductivity as 1/T: 0.3029
same mesh, constant conductivity: 0.3013
shift from 100 to 200 mesh cells: -0.00086
change of crossing, 1/T: 0.55 %
phonon speed: 2.0 nm/ps
phonon mean free path: 3.12 nm
phonon relaxation time: 1.56 ps
crossing t/tau, grey Boltzmann: 0.3056
change of crossing, Boltzmann: 1.54 %
Boltzmann crossing, path 20 times shorter: 0.30101
snapshot noise of D: 1.55 K
noise over n=3 part at crossing: 2.58
noise test, 200 atoms per half, formula: 24.49 K
noise test, 200 atoms per half, sampled: 24.62 K
rough total conductivity: 430 W/(m K)
total over lattice conductivity: 86
success
```
